# The residual-resistivity dipole around a scatterer in a current-carrying metal: test program

```python
"""Residual-resistivity dipole of a localized scatterer in a 3D metal.

Result under test (leading smooth term at large kF*r):
phi(r) = -rho1 * (j . r) / (4 pi r^3),
rho1 = hbar kF sigma_tr / (n e^2) = residual resistivity per scatterer density.
j: current density; n: electron density; kF: Fermi wave number;
sigma_tr: transport cross-section; G: angular mean of the Fermi-surface shift;
a = hbar kF v_drift: amplitude of the incident shift a*cos(angle to drift).
Scattering and kinetic tests use lengths in units of 1/kF.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn, eval_legendre

hbar, m, e = const.hbar, const.m_e, const.e
eps0, kB = const.epsilon_0, const.k
LMAX = 7
ells = np.arange(LMAX + 1)


def phase_shifts(radius, height):
    """Square barrier; radius in 1/kF, height in Fermi energies, E = E_F."""
    K = np.sqrt(complex(1.0 - height))
    inner = np.array([K * spherical_jn(l, K * radius, derivative=True)
                      / spherical_jn(l, K * radius) for l in ells]).real
    j, y = spherical_jn(ells, radius), spherical_yn(ells, radius)
    dj = spherical_jn(ells, radius, derivative=True)
    dy = spherical_yn(ells, radius, derivative=True)
    return np.arctan((dj - inner * j) / (dy - inner * y))


def friedel_charge(delta):
    return 2 / np.pi * np.sum((2 * ells + 1) * delta)


def barrier_for_vacancy(radius):
    return brentq(lambda h: friedel_charge(phase_shifts(radius, h)) + 1,
                  0.2, 2.8)


def transport_section(delta):
    d = np.append(delta, 0.0)
    return 4 * np.pi * np.sum((ells + 1) * np.sin(d[:-1] - d[1:])**2)


# ---------- example inputs (rough copper-like interconnect values) ----------
n = 8.5e28
j_current = 1e10
temperature = 373.0
rho_background = 2.2e-8
neck_ratio = 0.2

kF = (3 * np.pi**2 * n)**(1 / 3)
vF = hbar * kF / m
EF = hbar**2 * kF**2 / (2 * m)
N0 = m * kF / (np.pi**2 * hbar**2)
R_ws = (3 / (4 * np.pi * n))**(1 / 3)
kR = kF * R_ws
height = barrier_for_vacancy(kR)
delta = phase_shifts(kR, height)
s_tr = transport_section(delta)

# ---------- phase shifts against direct radial integration ----------
for l in range(3):
    def radial(r, u, v):
        return [u[1], (l * (l + 1) / r**2 + v - 1) * u[0]]
    r0 = 1e-3
    opts = dict(rtol=1e-9, atol=1e-14)
    start = [1.0, (l + 1) / r0]
    inside = solve_ivp(radial, (r0, kR), start, args=(height,), **opts)
    start = inside.y[:, -1] / abs(inside.y[0, -1])
    pts = np.array([kR + 6.0, kR + 7.0])
    out = solve_ivp(radial, (kR, pts[1]), start, args=(0.0,),
                    t_eval=pts, **opts)
    free = np.column_stack([pts * spherical_jn(l, pts),
                            -pts * spherical_yn(l, pts)])
    A, B = np.linalg.solve(free, out.y[0])
    assert abs(np.arctan(B / A) - delta[l]) < 1e-5

# ---------- reflected-electron density from full scattering states ----------
mu, wmu = np.polynomial.legendre.leggauss(700)
legendre = np.array([eval_legendre(l, mu) for l in ells])


def windowed_density(lo, hi):
    """Smooth part and exp(2ix) part of x^2 * direction-weighted density."""
    x = np.linspace(lo, hi, int(2 * (hi - lo)) + 1)
    win = np.sin(np.pi * (x - lo) / (hi - lo))**2
    win /= win.sum()
    wave = np.zeros((x.size, mu.size), complex)
    for l in ells:
        h = spherical_jn(l, x) + 1j * spherical_yn(l, x)
        c = (2 * l + 1) * 1j**(l + 1) * np.exp(1j * delta[l]) * np.sin(delta[l])
        wave += np.outer(c * h, legendre[l])
    incident = np.exp(1j * np.outer(x, mu))
    change = 2 * np.real(incident.conj() * wave) + np.abs(wave)**2
    dens = x**2 * (change @ (wmu * mu)) / 2
    return np.sum(win * dens), np.sum(win * dens * np.exp(-2j * x))


near, far = windowed_density(300, 500), windowed_density(600, 1000)
smooth_num = 2 * far[0] - near[0]      # removes the 1/x correction
osc_num = 2 * abs(2 * far[1] - near[1])
smooth_formula = -s_tr / (4 * np.pi)
d = np.append(delta, 0.0)
osc_formula = abs(np.sum((ells + 1) * np.sin(d[:-1] - d[1:]) * (-1.0)**ells
                         * np.exp(1j * (d[:-1] + d[1:]))))
assert abs(smooth_num / smooth_formula - 1) < 2e-3
assert abs(osc_num / osc_formula - 1) < 2e-3

# ---------- kinetic equation on a grid of directions ----------
c16, w16 = np.polynomial.legendre.leggauss(16)
az = 2 * np.pi * (np.arange(32) + 0.5) / 32
cc, aa = np.meshgrid(c16, az, indexing="ij")
ss = np.sqrt(1 - cc**2)
nv = np.column_stack([(ss * np.cos(aa)).ravel(), (ss * np.sin(aa)).ravel(),
                      cc.ravel()])
wt = np.repeat(w16 / 2, 32) / 32
cosines = np.clip(nv @ nv.T, -1, 1)
amp = sum((2 * l + 1) * np.exp(1j * delta[l]) * np.sin(delta[l])
          * eval_legendre(l, cosines) for l in ells)
dsigma = np.abs(amp)**2
nz = nv[:, 2]
source = 4 * np.pi * (dsigma @ (wt * nz) - (dsigma @ wt) * nz)
assert np.max(np.abs(source + s_tr * nz)) < 1e-9 * max(1, s_tr)

kernel = 1 + 0.9 * cosines + 0.6 * cosines**2   # anisotropic background
collision = np.diag(kernel @ wt) - kernel * wt
l_tr_test = 1 / np.mean((kernel * (1 - cosines)) @ wt)
kinetic_error = 0.0
for angle in (0.4, 1.1):
    qhat = np.array([np.sin(angle), 0, np.cos(angle)])
    for q in (0.02, 0.5, 3.0):
        g = np.linalg.solve(1j * q * np.diag(nv @ qhat) + collision, source)
        G = wt @ g
        expected = 1j * s_tr * qhat[2] / q
        kinetic_error = max(kinetic_error, abs(G / expected - 1))
        flux = (wt * g) @ nv
        assert abs(flux @ qhat) < 1e-8 * s_tr
        if q == 0.02:
            contact = flux + l_tr_test / 3 * 1j * q * qhat * G
            target = np.array([0, 0, -s_tr * l_tr_test / 3])
            assert np.max(np.abs(contact - target)) < 2e-3 * s_tr
assert kinetic_error < 1e-3

# ---------- screening: Poisson equation and moment of the charge ----------
r, kap = sp.symbols("r kappa", positive=True)
u = (1 - (1 + kap * r) * sp.exp(-kap * r)) / r**2
poisson = (sp.diff(u, r, 2) + 2 * sp.diff(u, r) / r - 2 * u / r**2
           - kap**2 * (u - 1 / r**2))
assert sp.simplify(poisson) == 0

sigma_tr = s_tr / kF**2
v_drift = j_current / (n * e)
a = hbar * kF * v_drift
assert abs(N0 * vF * a * (wt @ nz**2) / (n * v_drift) - 1) < 1e-10
kappa = np.sqrt(e**2 * N0 / eps0)
rho1 = hbar * kF * sigma_tr / (n * e**2)
dipole = eps0 * rho1 * j_current
moment_integral = quad(lambda t: t * (1 + t) * np.exp(-t), 0, 60)[0]
cloud_moment = e * N0 * sigma_tr * a / (3 * kappa**2) * moment_integral
assert abs(cloud_moment / dipole - 1) < 1e-8

# ---------- many dipoles against the Drude resistivity ----------
strength = sigma_tr * a / e * 1e27              # nV nm^2


def potential_nV(z_nm, rad_nm=0.0):
    return strength * z_nm / (4 * np.pi * (z_nm**2 + rad_nm**2)**1.5)


plane = quad(lambda t: 2 * np.pi * t * potential_nV(1.0, t), 0, np.inf)[0]
n_imp = 0.01 * n
drop_volt_per_m = n_imp * 2 * plane * 1e-27
rho_drude = m * n_imp * vF * sigma_tr / (n * e**2)
assert abs(drop_volt_per_m / (rho_drude * j_current) - 1) < 1e-6

# ---------- wind force from momentum loss of the scattered shell ----------
force = -N0 * vF * hbar * kF * a * (wt @ (nz * source)) / kF**2
force_balance = e * n * rho_drude * j_current / n_imp
assert abs(force / force_balance - 1) < 1e-8
assert abs(dipole / (eps0 * force / (n * e)) - 1) < 1e-8

# ---------- sizes of neglected effects ----------
l_bg = hbar * kF / (n * e**2 * rho_background)
thermal_length = hbar * vF / (2 * np.pi * kB * temperature)


def thermal_factor(dist):
    y = dist / thermal_length
    return y / np.sinh(y)


for dist in (1e-9, 1e-8):
    s = 2 * dist * kB * temperature / (hbar * vF)
    direct = quad(lambda t: np.cos(s * t) / (2 * np.cosh(t / 2)**2),
                  0, 60, limit=200)[0]
    assert abs(direct - thermal_factor(dist)) < 1e-7
lindhard = 0.5 * quad(lambda k: k * np.log((1 + k) / (1 - k)), 0, 1)[0]
bare = kappa**2 / (4 * kF**2)
screen_2kF = bare / (1 + bare * lindhard)
osc_ratio = osc_formula / abs(smooth_formula)
sections = []
for scale in (0.9, 1.1):
    dd = phase_shifts(scale * kR, barrier_for_vacancy(scale * kR))
    assert abs(friedel_charge(dd) + 1) < 1e-8
    sections.append(transport_section(dd) / kF**2 * 1e18)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("electron density (rough input)", n * 1e-6, "cm^-3")
show("current density (input)", j_current * 1e-10, "MA/cm2")
show("temperature (input)", temperature, "K")
show("background resistivity (rough input)", rho_background * 1e8, "uOhm cm")
show("Fermi wave number", kF * 1e-9, "nm^-1")
show("Fermi energy", EF / e, "eV")
show("Fermi velocity", vF, "m/s")
show("drift velocity", v_drift, "m/s")
show("Fermi-surface shift a", a / e * 1e6, "ueV")
show("barrier radius", R_ws * 1e9, "nm")
show("barrier height", height * EF / e, "eV")
for l in range(4):
    show(f"phase shift l={l}", delta[l], "rad", ".4f")
show("Friedel sum", friedel_charge(delta), "electrons", ".4f")
show("transport cross-section", sigma_tr * 1e18, "nm2")
show("smooth density tail, scattering states", smooth_num, "", ".5f")
show("smooth density tail, formula", smooth_formula, "", ".5f")
show("oscillating tail, scattering states", osc_num, "", ".5f")
show("oscillating tail, formula", osc_formula, "", ".5f")
show("largest relative kinetic error in G", kinetic_error, "", ".1e")
show("resistivity per at.%", rho_drude * 1e8, "uOhm cm")
show("rho1", rho1, "Ohm m^4")
show("dipole strength rho1*j", strength, "nV nm2")
show("effective dipole moment", dipole, "C m")
show("effective dipole moment", dipole / e * 1e9, "e nm")
show("leading dipole term of potential on axis at 1 nm", potential_nV(1.0), "nV")
show("leading dipole term of potential on axis at 10 nm", potential_nV(10.0), "nV")
show("background ohmic drop over 1 nm", rho_background * j_current, "nV")
show("radius where dipole = ohmic drop",
     (rho1 / (4 * np.pi * rho_background))**(1 / 3) * 1e9, "nm")
show("wind force", force / e * 1e-9, "eV/nm")
show("screening length", 1e9 / kappa, "nm")
show("Thomas-Fermi unscreened share of dipole term at 1 nm",
     (1 + kappa * 1e-9) * np.exp(-kappa * 1e-9), "", ".1e")
show("background mean free path", l_bg * 1e9, "nm")
show("1/(kF l)", 1 / (kF * l_bg), "", ".1e")
show("return-scattering estimate",
     sigma_tr / (4 * np.pi * l_bg * R_ws), "", ".1e")
show("thermal damping length", thermal_length * 1e9, "nm")
show("asymptotic oscillating/smooth density, no damping", osc_ratio)
show("screening factor at 2kF", screen_2kF)
for dist in (1, 10, 30):
    show(f"asymptotic oscillating/dipole potential at {dist} nm",
         osc_ratio * screen_2kF * thermal_factor(dist * 1e-9), "", ".2g")
show("kT/E_F", kB * temperature / EF, "", ".1e")
show("a/E_F", a / EF, "", ".1e")
show("neck/belly radius ratio (rough input)", neck_ratio)
show("Fermi-surface share of 8 necks", 8 * neck_ratio**2 / 4, "", ".2g")
show("cross-section, radius -10%", sections[0], "nm2")
show("cross-section, radius +10%", sections[1], "nm2")
print("verified")
```

Running it gives:

```
electron density (rough input): 8.5e+22 cm^-3
current density (input): 1 MA/cm2
temperature (input): 373 K
background resistivity (rough input): 2.2 uOhm cm
Fermi wave number: 13.6 nm^-1
Fermi energy: 7.049 eV
Fermi velocity: 1.575e+06 m/s
drift velocity: 0.7343 m/s
Fermi-surface shift a: 6.574 ueV
barrier radius: 0.1411 nm
barrier height: 6.276 eV
phase shift l=0: -0.7703 rad
phase shift l=1: -0.2126 rad
phase shift l=2: -0.0295 rad
phase shift l=3: -0.0020 rad
Friedel sum: -1.0000 electrons
transport cross-section: 0.02368 nm2
smooth density tail, scattering states: -0.34868
smooth density tail, formula: -0.34868
oscillating tail, scattering states: 0.35596
oscillating tail, formula: 0.35596
largest relative kinetic error in G: 2.7e-06
resistivity per at.%: 1.323 uOhm cm
rho1: 1.557e-35 Ohm m^4
dipole strength rho1*j: 155.7 nV nm2
effective dipole moment: 1.378e-36 C m
effective dipole moment: 8.604e-09 e nm
leading dipole term of potential on axis at 1 nm: 12.39 nV
leading dipole term of potential on axis at 10 nm: 0.1239 nV
background ohmic drop over 1 nm: 220 nV
radius where dipole = ohmic drop: 0.3833 nm
wind force: 1.323e-05 eV/nm
screening length: 0.05528 nm
Thomas-Fermi unscreened share of dipole term at 1 nm: 2.7e-07
background mean free path: 29.88 nm
1/(kF l): 2.5e-03
return-scattering estimate: 4.5e-04
thermal damping length: 5.132 nm
asymptotic oscillating/smooth density, no damping: 1.021
screening factor at 2kF: 0.3621
asymptotic oscillating/dipole potential at 1 nm: 0.37
asymptotic oscillating/dipole potential at 10 nm: 0.21
asymptotic oscillating/dipole potential at 30 nm: 0.013
kT/E_F: 4.6e-03
a/E_F: 9.3e-07
neck/belly radius ratio (rough input): 0.2
Fermi-surface share of 8 necks: 0.08
cross-section, radius -10%: 0.02808 nm2
cross-section, radius +10%: 0.01904 nm2
verified
```
